**In-plane and confinement mass enhancement in a GaAs quantum well**

For a well grown along [001], nonparabolicity raises the in-plane mass by the fraction $(2\alpha'+\beta')E_1$ of the band-edge mass $m$, and the confinement (energy) mass by the fraction $\alpha'E_1$, to first order. Here $E_1$ is the subband energy, and $\alpha'$ and $\beta'$ are the isotropic and warping coefficients of the quartic band divided by $-A^2$, with $A=\hbar^2/2m$. The program diagonalizes a 14-band k·p Hamiltonian and asserts that the quartic form holds along directions not used to fit it. It also asserts that finite-difference masses reproduce the ratio $2+\beta'/\alpha'$ at small wavevector, and that perturbation formulas for both coefficients hold without spin-orbit coupling. With warping removed, the ratio is asserted to fall to two. The output gives a ratio of 3.16 for rough typical GaAs parameters. For a finite 5 nm well it gives $E_1=82.9$ meV and a subband in-plane mass of 0.0766 $m_0$, an enhancement of 2.8 times $\alpha'E_1$; for a 15 nm well the factor is 3.0.

## Numerical verification

```python
"""
Result under test: in a GaAs quantum well, nonparabolicity raises the in-plane
mass by (2a+b)*E1 and the confinement (energy) mass by a*E1, a ratio 2+b/a near 3.
Quartic band: E = A k^2 + alpha0 k^4 + beta0 (kx^2ky^2+ky^2kz^2+kz^2kx^2),
A = hbar^2/2m, a = -alpha0/A^2, b = -beta0/A^2, E1 = subband energy.
Independent road: a 14-band k.p Hamiltonian (s, valence p, upper p, with spin),
diagonalized for the bulk and, in plane waves, for a finite well.
Units: eV, nm. Energies are counted from the GaAs valence-band top.
Bands split by spin are averaged over the two spin branches.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigvalsh

H0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0 in eV nm^2

# Rough typical GaAs band parameters (inputs)
GAP, SO_V, GAP_UP, SO_UP = 1.52, 0.34, 4.50, 0.17  # eV
P, P_UP, Q_REF = 1.05, 0.48, 0.82                  # eV nm
MASS = 0.067                                       # band-edge mass / m0
LUTT = (7.0, 2.1, 2.9)                             # Luttinger parameters
V_C, V_V = 0.28, -0.17                             # barrier band offsets, eV

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L_DOT_SIGMA = np.zeros((6, 6), complex)
for axis in range(3):
    ang = np.zeros((3, 3), complex)
    i, j = (axis + 1) % 3, (axis + 2) % 3
    ang[i, j], ang[j, i] = -1j, 1j
    L_DOT_SIGMA += np.kron(ang, PAULI[axis])


def make_model(gap=GAP, q=Q_REF, spin_orbit=1.0, isotropic=False):
    """Remote-band terms are fixed by the band-edge mass and Luttinger set."""
    ep, eu, eq = P**2 / H0, P_UP**2 / H0, q**2 / H0
    s_term = (1 / MASS - ep / 3 * (2 / GAP + 1 / (GAP + SO_V))
              + eu / 3 * (2 / (GAP_UP + SO_UP - GAP) + 1 / (GAP_UP - GAP)))
    g1 = LUTT[0] - ep / (3 * GAP) - eq / 3 * (1 / GAP_UP + 1 / (GAP_UP + SO_UP))
    g2 = LUTT[1] - ep / (6 * GAP) + eq / (6 * GAP_UP)
    g3 = LUTT[2] - ep / (6 * GAP) - eq / (6 * GAP_UP)
    if isotropic:
        q, g2, g3 = 0.0, (g2 + g3) / 2, (g2 + g3) / 2
    return dict(ec=gap, ev=-SO_V / 3, eu=GAP_UP + 2 * SO_UP / 3, q=q,
                s=s_term, L=-(g1 + 4 * g2), M=-(g1 - 2 * g2), N=-6 * g3,
                so=spin_orbit)


def hamiltonian(mod, k):
    k = np.asarray(k, float)
    k2 = k @ k
    orb = np.zeros((7, 7), complex)
    orb[0, 0] = mod['ec'] + H0 * mod['s'] * k2
    for i in range(3):
        orb[1 + i, 1 + i] = mod['ev'] + H0 * (mod['L'] * k[i]**2
                                              + mod['M'] * (k2 - k[i]**2))
        orb[4 + i, 4 + i] = mod['eu'] + H0 * k2
        orb[0, 1 + i], orb[1 + i, 0] = 1j * P * k[i], -1j * P * k[i]
        orb[0, 4 + i], orb[4 + i, 0] = 1j * P_UP * k[i], -1j * P_UP * k[i]
        for j in range(3):
            if i != j:
                third = 3 - i - j
                orb[1 + i, 1 + j] = H0 * mod['N'] * k[i] * k[j]
                orb[1 + i, 4 + j] = 1j * mod['q'] * k[third]
                orb[4 + j, 1 + i] = -1j * mod['q'] * k[third]
    full = np.kron(orb, np.eye(2))
    full[2:8, 2:8] += mod['so'] * SO_V / 3 * L_DOT_SIGMA
    full[8:14, 8:14] += mod['so'] * SO_UP / 3 * L_DOT_SIGMA
    return full


def band(mod, kx, ky, kz):
    """Spin-averaged conduction energy above the band edge."""
    return eigvalsh(hamiltonian(mod, (kx, ky, kz)))[6:8].mean() - mod['ec']


def series(mod, direction):
    """Coefficients of k^2 and k^4 along a direction."""
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    ks = np.array([0.05, 0.10, 0.15, 0.20])
    f = np.array([band(mod, *(k * u)) / k**2 for k in ks])
    return np.linalg.solve(np.vander(ks**2, increasing=True), f)[:2]


def quartic(mod):
    a2, c100 = series(mod, (1, 0, 0))
    c110 = series(mod, (1, 1, 0))[1]
    return a2, c100, 4 * (c110 - c100)


def inplane_curvature(energy, d=0.02):
    """Coefficient of k_parallel^2 at the subband bottom."""
    e0 = energy(0.0)
    g1, g2 = (energy(d) - e0) / d**2, (energy(2 * d) - e0) / (4 * d**2)
    return (4 * g1 - g2) / 3


def velocity_curvature(mod, kz, d=0.001):
    return (band(mod, 0, 0, kz + d) - band(mod, 0, 0, kz - d)) / (4 * kz * d)


def well_levels(mod, width, kx, kcut=3.8):
    """Two spin branches of the lowest electron subband, from the GaAs edge."""
    period = width + 15.0
    nmax = int(round(kcut * period / (2 * np.pi)))
    n = np.arange(-nmax, nmax + 1)
    diff = n[:, None] - n[None, :]
    barrier = (diff == 0) - width / period * np.sinc(diff * width / period)
    offsets = np.diag([V_C] * 2 + [V_V] * 6 + [0.0] * 6)
    big = np.kron(barrier, offsets).astype(complex)
    for i, m in enumerate(n):
        big[14*i:14*i+14, 14*i:14*i+14] += hamiltonian(
            mod, (kx, 0, 2 * np.pi * m / period))
    ev = eigvalsh(big)
    return ev[ev > 1.0][:2] - mod['ec']


gaas = make_model()

# Band-edge masses of the Hamiltonian agree with the inputs
A, alpha0, beta0 = quartic(gaas)
assert abs(H0 / A / MASS - 1) < 1e-4
for direc, target in (((0, 0, 1), LUTT[0] - 2 * LUTT[1]),
                      ((1, 1, 1), LUTT[0] - 2 * LUTT[2])):
    kv = 0.02 * np.array(direc) / np.linalg.norm(direc)
    heavy = -eigvalsh(hamiltonian(gaas, kv))[4:6].mean() / (H0 * 0.02**2)
    assert abs(heavy / target - 1) < 0.01

# The quartic form holds in directions not used to find its coefficients
for direc in ((1, 1, 1), (1, 2, 3)):
    u = np.array(direc) / np.linalg.norm(direc)
    cubic = (u[0]*u[1])**2 + (u[1]*u[2])**2 + (u[2]*u[0])**2
    assert abs(series(gaas, direc)[1] / (alpha0 + beta0 * cubic) - 1) < 2e-3

a_np, b_np = -alpha0 / A**2, -beta0 / A**2
ratio = 2 + b_np / a_np
assert 2.7 < ratio < 3.6

# Limit of small kz: mass enhancements by finite differences
ks = 0.05
en_s = band(gaas, 0, 0, ks)
par_s = A / inplane_curvature(lambda k: band(gaas, k, 0, ks)) - 1
perp_s = A * ks**2 / en_s - 1
vel_s = A / velocity_curvature(gaas, ks) - 1
assert abs(par_s / perp_s / ratio - 1) < 0.01
assert abs(vel_s / perp_s / 2 - 1) < 0.01
assert abs(perp_s / (a_np * en_s) - 1) < 0.01

# Perturbation formulas for alpha0 and beta0 without spin-orbit coupling
nso = make_model(spin_orbit=0.0)
A_n, al_n, be_n = quartic(nso)
G, GU = nso['ec'] - nso['ev'], nso['eu'] - nso['ec']
A_f = H0 * nso['s'] + P**2 / G - P_UP**2 / GU
al_f = P**2/G**2 * (H0*nso['L'] - A_f) + P_UP**2/GU**2 * (H0 - A_f)
be_remote = P**2/G**2 * 2*H0*(nso['M'] + nso['N'] - nso['L'])
be_pp = -4 * P**2 * Q_REF**2 / (G**2 * GU)
be_up = 4 * P_UP**2 * Q_REF**2 / (GU**2 * G)
be_f = be_remote + be_pp + be_up
assert abs(A_n / A_f - 1) < 1e-4
assert abs(al_n / al_f - 1) < 2e-3 and abs(be_n / be_f - 1) < 2e-3

# Cause of the extra unit: without warping the ratio falls to two
iso = make_model(isotropic=True)
A_i, al_i, be_i = quartic(iso)
assert abs(be_i / al_i) < 1e-3
par_i = A_i / inplane_curvature(lambda k: band(iso, k, 0, ks)) - 1
ratio_i = par_i / (A_i * ks**2 / band(iso, 0, 0, ks) - 1)
assert abs(ratio_i - 2) < 0.02

# Worked example: finite well
WIDTH = 5.0


def subband(width):
    e1 = well_levels(gaas, width, 0.0).mean()
    curv = inplane_curvature(lambda k: well_levels(gaas, width, k).mean(), 0.03)
    return e1, H0 / curv


E1, m_sub = subband(WIDTH)
E1_coarse = well_levels(gaas, WIDTH, 0.0, kcut=2.8).mean()
assert abs(E1 - E1_coarse) < 1e-3
eps = (1 - np.sqrt(1 - 4 * a_np * E1)) / (2 * a_np)
kz = np.sqrt(eps / A)
m_perp, m_par = MASS * (1 + a_np * E1), MASS * (1 + (2*a_np + b_np) * E1)
m_perp_q = MASS / (1 - a_np * eps)
m_par_q = MASS / (1 - (2 * a_np + b_np) * eps)

# Full bulk band at the same kz: size of the terms beyond fourth order
E_full = band(gaas, 0, 0, kz)
mp_full = H0 * kz**2 / E_full
ml_full = H0 / inplane_curvature(lambda k: band(gaas, k, 0, kz))
ratio_full = (ml_full / MASS - 1) / (mp_full / MASS - 1)
assert abs(E_full / E1 - 1) < 0.02 and abs(ml_full / m_par - 1) < 0.05
assert 2.4 < ratio_full < 3.8
# An isotropic band has in-plane mass equal to velocity mass at any kz
assert abs(inplane_curvature(lambda k: band(iso, k, 0, kz))
           / velocity_curvature(iso, kz) - 1) < 1e-4

# Barrier leakage lowers the ratio, and less so in a wide well
ratio_sub = (m_sub / MASS - 1) / (a_np * E1)
E1_wide, m_wide = subband(15.0)
ratio_wide = (m_wide / MASS - 1) / (a_np * E1_wide)
assert m_sub > m_perp and 1.6 < ratio_sub < ratio_wide < 3.6
bar = dict(gaas, ec=GAP + V_C, ev=gaas['ev'] + V_V)
m_bar = H0 / series(bar, (1, 0, 0))[0]

# Filling, spin splitting, room-temperature gap, uncertainty of Q
DENS = 5e11
kf = np.sqrt(2 * np.pi * DENS * 1e-14)
at_f = well_levels(gaas, WIDTH, kf)
d = 0.01
m_fermi = H0 * 4 * kf * d / (well_levels(gaas, WIDTH, kf + d).mean()
                             - well_levels(gaas, WIDTH, kf - d).mean())
A_w, al_w, be_w = quartic(make_model(gap=1.42))
ratios_q = []
for q in (0.9 * Q_REF, 1.1 * Q_REF):
    _, al_q, be_q = quartic(make_model(q=q))
    ratios_q.append(2 + be_q / al_q)

print(f"Inputs: gap {GAP} eV, valence spin-orbit {SO_V} eV")
print(f"Inputs: upper p edge {GAP_UP} eV, its spin-orbit {SO_UP} eV")
print(f"Inputs: P {P}, P' {P_UP}, Q {Q_REF} eV nm; mass {MASS} m0")
print(f"Inputs: Luttinger parameters {LUTT}")
print(f"Inputs: offsets conduction {V_C} eV, valence {V_V} eV")
print(f"hbar^2/2m0 = {H0:.5f} eV nm^2, A = {A:.4f} eV nm^2")
print(f"alpha0 = {alpha0:.4f} eV nm^4, beta0 = {beta0:.4f} eV nm^4")
print(f"alpha' = {a_np:.3f} 1/eV, beta' = {b_np:.3f} 1/eV")
print(f"2alpha'+beta' = {2*a_np+b_np:.3f} 1/eV")
print(f"Enhancement ratio 2+beta'/alpha' = {ratio:.3f}")
print(f"Same ratio, finite differences at kz=0.05/nm = {par_s/perp_s:.3f}")
print(f"In-plane over velocity-mass enhancement = {par_s/vel_s:.3f}")
print(f"Ratio without warping = {ratio_i:.3f}")
print(f"No spin-orbit: G = {G:.3f} eV, G' = {GU:.3f} eV, A = {A_f:.4f} eV nm^2")
print(f"No spin-orbit: Lr {nso['L']:.3f}, Mr {nso['M']:.3f}, Nr {nso['N']:.3f}")
print(f"No spin-orbit: alpha0 formula {al_f:.4f}, numeric {al_n:.4f} eV nm^4")
print(f"No spin-orbit: beta0 formula {be_f:.4f}, numeric {be_n:.4f} eV nm^4")
print(f"  beta0 part from p-p' coupling = {be_pp:.4f} eV nm^4")
print(f"  beta0 part from remote bands  = {be_remote:.4f} eV nm^4")
print(f"  beta0 part through P'         = {be_up:.4f} eV nm^4")
print(f"Well width = {WIDTH} nm, E1 (14-band) = {1e3*E1:.2f} meV")
print(f"E1 change with coarser plane-wave set = {1e3*(E1_coarse-E1):.3f} meV")
print(f"epsilon = {1e3*eps:.2f} meV, kz = {kz:.4f} 1/nm")
print(f"Equivalent hard-wall width pi/kz = {np.pi/kz:.2f} nm")
print(f"First order in E1: m_perp = {m_perp:.5f} m0, m_par = {m_par:.5f} m0")
print(f"  enhancements {100*a_np*E1:.2f} % and {100*(2*a_np+b_np)*E1:.2f} %")
print(f"Unexpanded quartic: m_perp {m_perp_q:.5f}, m_par {m_par_q:.5f} m0")
print(f"Full bulk band at kz: E = {1e3*E_full:.2f} meV")
print(f"  m_perp {mp_full:.5f} m0, m_par {ml_full:.5f} m0")
print(f"  enhancement ratio = {ratio_full:.3f}")
print(f"Barrier band-edge mass in the model = {m_bar:.4f} m0")
print(f"Finite 5 nm well: subband in-plane mass = {m_sub:.5f} m0")
print(f"  enhancement {100*(m_sub/MASS-1):.2f} %, over alpha'E1 = {ratio_sub:.3f}")
print(f"Finite 15 nm well: E1 = {1e3*E1_wide:.2f} meV, mass = {m_wide:.5f} m0")
print(f"  enhancement {100*(m_wide/MASS-1):.2f} %, over alpha'E1 = {ratio_wide:.3f}")
print(f"Density {DENS:.1e} 1/cm2: kF = {kf:.4f} 1/nm")
print(f"  filling energy = {1e3*(at_f.mean()-E1):.2f} meV")
print(f"  velocity mass at kF along [100] = {m_fermi:.5f} m0")
print(f"  spin splitting at kF along [100] = {1e3*(at_f[1]-at_f[0]):.2f} meV")
print(f"Gap 1.42 eV (room temperature): mass = {H0/A_w:.4f} m0")
print(f"  alpha' = {-al_w/A_w**2:.3f}, beta' = {-be_w/A_w**2:.3f} 1/eV")
print(f"  enhancement ratio = {2+be_w/al_w:.3f}")
print(f"Ratio for Q 10% lower, higher = {ratios_q[0]:.3f}, {ratios_q[1]:.3f}")
print(f"Thermal energy at 300 K = {1e3*sc.k*300/sc.e:.2f} meV")
print("success")
```

It prints:

```
Inputs: gap 1.52 eV, valence spin-orbit 0.34 eV
Inputs: upper p edge 4.5 eV, its spin-orbit 0.17 eV
Inputs: P 1.05, P' 0.48, Q 0.82 eV nm; mass 0.067 m0
Inputs: Luttinger parameters (7.0, 2.1, 2.9)
Inputs: offsets conduction 0.28 eV, valence -0.17 eV
hbar^2/2m0 = 0.03810 eV nm^2, A = 0.5687 eV nm^2
alpha0 = -0.1972 eV nm^4, beta0 = -0.2282 eV nm^4
alpha' = 0.610 1/eV, beta' = 0.706 1/eV
2alpha'+beta' = 1.925 1/eV
Enhancement ratio 2+beta'/alpha' = 3.157
Same ratio, finite differences at kz=0.05/nm = 3.161
In-plane over velocity-mass enhancement = 1.580
Ratio without warping = 2.000
No spin-orbit: G = 1.633 eV, G' = 3.093 eV, A = 0.5626 eV nm^2
No spin-orbit: Lr 3.590, Mr 1.074, Nr 5.559
No spin-orbit: alpha0 formula -0.1886, numeric -0.1886 eV nm^4
No spin-orbit: beta0 formula -0.2238, numeric -0.2238 eV nm^4
  beta0 part from p-p' coupling = -0.3593 eV nm^4
  beta0 part from remote bands  = 0.0958 eV nm^4
  beta0 part through P'         = 0.0396 eV nm^4
Well width = 5.0 nm, E1 (14-band) = 82.94 meV
E1 change with coarser plane-wave set = -0.002 meV
epsilon = 87.63 meV, kz = 0.3925 1/nm
Equivalent hard-wall width pi/kz = 8.00 nm
First order in E1: m_perp = 0.07039 m0, m_par = 0.07770 m0
  enhancements 5.06 % and 15.97 %
Unexpanded quartic: m_perp 0.07078, m_par 0.08060 m0
Full bulk band at kz: E = 83.39 meV
  m_perp 0.07041 m0, m_par 0.07853 m0
  enhancement ratio = 3.385
Barrier band-edge mass in the model = 0.0924 m0
Finite 5 nm well: subband in-plane mass = 0.07659 m0
  enhancement 14.31 %, over alpha'E1 = 2.830
Finite 15 nm well: E1 = 17.20 meV, mass = 0.06910 m0
  enhancement 3.14 %, over alpha'E1 = 2.992
Density 5.0e+11 1/cm2: kF = 0.1772 1/nm
  filling energy = 15.49 meV
  velocity mass at kF along [100] = 0.07791 m0
  spin splitting at kF along [100] = 0.75 meV
Gap 1.42 eV (room temperature): mass = 0.0618 m0
  alpha' = 0.648, beta' = 0.663 1/eV
  enhancement ratio = 3.023
Ratio for Q 10% lower, higher = 3.086, 3.236
Thermal energy at 300 K = 25.85 meV
success
```
